# Quasi-harmonic thermal expansion of a molecular precursor crystal

## Thermal expansion from volume-dependent phonons

A calculation of how a solid precursor expands on heating must settle which vibrations to recompute at several volumes. A molecule of thirteen atoms has 39 vibrational degrees of freedom in the crystal, and 33 of them are internal. One shortcut computes the volume dependence of the six external ones, forms their average Grüneisen parameter, and multiplies it by the heat capacity of the whole crystal. The result derived here shows why this fails when the internal modes respond weakly to volume, and which modes deserve the effort.

### Free energy and pressure

Consider one mole of crystal with volume $V$ and temperature $T$. The index $i$ runs over all its vibrational modes: lattice phonons, librations and internal vibrations. The quasi-harmonic approximation makes two assumptions. At each volume the modes are independent harmonic oscillators, and their angular frequencies $\omega_i(V)$ depend on temperature only through $V$. The cell shape and molecular geometry are taken as fixed functions of $V$, so that volume is the one structural variable.

With $x_i=\hbar\omega_i/k_BT$, the partition function of one mode is a geometric series,

$$
Z_i=\sum_{n=0}^{\infty}e^{-x_i(n+1/2)}=\frac{e^{-x_i/2}}{1-e^{-x_i}} .
\tag{1}
$$

Adding $-k_BT\ln Z_i$ for all modes to the static lattice energy $U_0(V)$ gives

$$
F(V,T)=U_0(V)+\sum_i\left[\frac{\hbar\omega_i}{2}+k_BT\ln(1-e^{-x_i})\right].
\tag{2}
$$

Call the bracket $F_i$. Its frequency derivative at fixed temperature is

$$
\frac{\partial F_i}{\partial\omega_i}
=\frac{\hbar}{2}+k_BT\,\frac{\hbar}{k_BT}\,\frac{e^{-x_i}}{1-e^{-x_i}}
=\hbar\left(\frac12+\frac{1}{e^{x_i}-1}\right)=\frac{E_i}{\omega_i},
\tag{3}
$$

where $E_i$ is the mean energy of the mode, zero-point part included. The mode Grüneisen parameter is defined by

$$
\gamma_i=-\frac{d\ln\omega_i}{d\ln V},\qquad
\frac{d\omega_i}{dV}=-\frac{\gamma_i\omega_i}{V}.
\tag{4}
$$

A positive $\gamma_i$ means that the mode softens when the crystal expands. From $P=-(\partial F/\partial V)_T$ and (3), (4),

$$
P=-\frac{dU_0}{dV}-\sum_i\frac{E_i}{\omega_i}\frac{d\omega_i}{dV}
=-\frac{dU_0}{dV}+\frac1V\sum_i\gamma_iE_i .
\tag{5}
$$

Modes with positive $\gamma_i$ push outward because expansion lowers their free energy. At zero external pressure the static lattice, stretched beyond its own minimum, balances this push.

### The expansion coefficient

At fixed volume, $U_0$, $\omega_i$ and $\gamma_i$ are constants, so only $E_i$ in (5) varies with temperature:

$$
\left(\frac{\partial P}{\partial T}\right)_V=\frac1V\sum_i\gamma_ic_i,
\qquad
c_i=\left(\frac{\partial E_i}{\partial T}\right)_V
=k_B\frac{x_i^2e^{x_i}}{(e^{x_i}-1)^2}.
\tag{6}
$$

Along a path of constant pressure,

$$
0=dP=\left(\frac{\partial P}{\partial T}\right)_VdT+\left(\frac{\partial P}{\partial V}\right)_TdV .
\tag{7}
$$

The isothermal bulk modulus is $B_T=-V(\partial P/\partial V)_T$, so the second coefficient in (7) is $-B_T/V$. Solving for $dV/dT$ and dividing by $V$ gives the volumetric expansion coefficient

$$
\alpha_V=\frac1V\left(\frac{\partial V}{\partial T}\right)_P
=\frac{1}{B_T}\left(\frac{\partial P}{\partial T}\right)_V
=\frac{\sum_i\gamma_ic_i}{VB_T}.
\tag{8}
$$

With $C_V=\sum_ic_i$ and the heat-capacity-weighted average $\gamma$,

$$
\boxed{\alpha_V=\frac{\gamma C_V}{VB_T}},\qquad
\gamma=\frac{\sum_i\gamma_ic_i}{\sum_ic_i}.
\tag{9}
$$

All quantities belong to the actual volume and temperature. The crystal must be mechanically stable, $B_T>0$; if $B_T$ approaches zero while the numerator stays finite and nonzero, $\alpha_V$ diverges. If modes with negative $\gamma_i$ dominate the weighted sum, the crystal contracts on heating.

### What the bulk modulus contains

The vibrations also alter $B_T$. To find their part, write $E_i=k_BT\,h(x_i)$ with $h(x)=x/2+x/(e^x-1)$. Since $x_i\propto\omega_i/T$,

$$
\omega_i\frac{\partial E_i}{\partial\omega_i}=k_BTx_ih'(x_i),\qquad
Tc_i=k_BTh(x_i)-k_BTx_ih'(x_i).
\tag{10}
$$

Adding the two relations gives $\omega_i\,\partial E_i/\partial\omega_i=E_i-Tc_i$. With (4),

$$
V\left(\frac{\partial E_i}{\partial V}\right)_T=-\gamma_i(E_i-Tc_i).
\tag{11}
$$

One mode contributes $\gamma_iE_i/V$ to the pressure. The product rule then gives

$$
-V\frac{\partial}{\partial V}\left(\frac{\gamma_iE_i}{V}\right)
=\frac1V\left[-\frac{d\gamma_i}{d\ln V}E_i+\gamma_i^2(E_i-Tc_i)+\gamma_iE_i\right].
\tag{12}
$$

The static pressure $-U_0'$ contributes $VU_0''$, where primes on $U_0$ denote volume derivatives. Hence

$$
B_T=VU_0''+\frac1V\sum_i\left[\left(\gamma_i^2+\gamma_i-\frac{d\gamma_i}{d\ln V}\right)E_i-\gamma_i^2Tc_i\right].
\tag{13}
$$

Even if the sum is small, $B_T$ differs from its static-minimum value because $U_0''$ is evaluated at the expanded volume.

### Two temperature limits

For $k_BT\gg\hbar\omega_i$, $c_i\to k_B$. Each such mode adds $k_B\gamma_i$ to the numerator of (8), whatever its frequency. For $k_BT\ll\hbar\omega_i$, $c_i\to k_Bx_i^2e^{-x_i}$, and the mode drops out even though its zero-point energy still acts in (5).

At very low temperature only long-wavelength acoustic phonons are excited. Their frequency is proportional to wavevector along each direction, so the number of modes between $\omega$ and $\omega+d\omega$ is $A\omega^2d\omega$, with $A$ a constant. If $\gamma_a$ is their Grüneisen parameter averaged over branches and directions, each weighted by its contribution to $A$, substituting $\omega=k_BTx/\hbar$ gives

$$
\sum_i\gamma_ic_i\to
\gamma_aAk_B\left(\frac{k_BT}{\hbar}\right)^3
\int_0^\infty\frac{x^4e^x}{(e^x-1)^2}\,dx .
\tag{14}
$$

The integral is a finite number, and $V$ and $B_T$ approach constants, so $\alpha_V\propto T^3$.

### Finite heating and heat capacity at constant pressure

Integrating $d\ln V=\alpha_VdT$ at constant pressure gives

$$
\frac{V(T_2)}{V(T_1)}=\exp\int_{T_1}^{T_2}\alpha_V(T)\,dT .
\tag{15}
$$

Calorimetry usually supplies $C_P$, whereas (9) needs $C_V$. The Maxwell relation and (8) give $(\partial S/\partial V)_T=(\partial P/\partial T)_V=\alpha_VB_T$. Along constant pressure the entropy therefore changes by $dS=(C_V/T)dT+\alpha_VB_T\,dV$, with $dV=\alpha_VV\,dT$. Multiplying $dS/dT$ by $T$ gives

$$
C_P-C_V=\alpha_V^2B_TVT=\gamma\alpha_VT\,C_V ,
\tag{16}
$$

where the last form uses (9).

### A model precursor crystal

The example uses round parameters in the rough regime of solid tungsten hexacarbonyl, a vapour-deposition precursor that is heated to sublime. The static volume is $V_0=125$ cm³/mol, the static bulk modulus $B_0=10$ GPa and the molar mass 352 g/mol. Molecular centres form a face-centred cubic lattice with the nearest-neighbour pair energy

$$
\phi(r)=\varepsilon\left[(r_0/r)^{12}-2(r_0/r)^6\right].
\tag{17}
$$

Each molecule has twelve neighbours and each pair is shared by two molecules. Therefore, with $v=V/V_0=(r/r_0)^3$ and $W=6N_A\varepsilon$,

$$
U_0=W(v^{-4}-2v^{-2}),\qquad
B_0=V_0U_0''(V_0)=\frac{(20-12)W}{V_0}=\frac{8W}{V_0}.
\tag{18}
$$

This fixes $W=B_0V_0/8=156$ kJ/mol.

The same potential supplies the translational phonons. If neighbours along the unit vector $\mathbf n$ are displaced relative to each other by $\mathbf d$, the quadratic bond energy is $\frac12\mathbf d^TK_{\mathbf R}\mathbf d$, with

$$
K_{\mathbf R}=\phi''\,\mathbf n\mathbf n^T+\frac{\phi'}{r}(1-\mathbf n\mathbf n^T).
\tag{19}
$$

The first term stretches the bond and the second rotates it. Linear terms cancel between neighbours at $\mathbf R$ and $-\mathbf R$. The equation of motion is $m\ddot{\mathbf u}_0=\sum_{\mathbf R}K_{\mathbf R}(\mathbf u_{\mathbf R}-\mathbf u_0)$, with $m$ the molecular mass. Inserting $\mathbf u_{\mathbf R}=\mathbf e\,e^{i\mathbf k\cdot\mathbf R-i\omega t}$ and pairing $\pm\mathbf R$ gives

$$
D\mathbf e=\omega^2\mathbf e,\qquad
D(\mathbf k)=\frac1m\sum_{\mathbf R}[1-\cos(\mathbf k\cdot\mathbf R)]K_{\mathbf R}.
\tag{20}
$$

As the volume changes, $\mathbf k\cdot\mathbf R$ is held fixed, which keeps the same mode label. For normalized $\mathbf e$, $\omega^2=\mathbf e^\dagger D\mathbf e$. The terms from differentiating $\mathbf e$ sum to $\omega^2d(\mathbf e^\dagger\mathbf e)=0$, so

$$
\gamma_{\mathbf k}=-\frac{1}{2\omega^2}\,\mathbf e^\dagger\frac{dD}{d\ln V}\mathbf e .
\tag{21}
$$

In a degenerate set, the vectors must diagonalize $dD/d\ln V$ within that set.

The remaining modes have assigned wavenumbers at $V_0$ and constant $\gamma_i$, so their frequencies vary as $v^{-\gamma_i}$:

- 3 librations: 45 cm⁻¹, $\gamma_i=2$;
- 9 soft bends: 75 cm⁻¹, $\gamma_i=0.5$;
- 18 skeletal modes: 450 cm⁻¹, $\gamma_i=0.03$;
- 6 CO stretches: 2000 cm⁻¹, $\gamma_i=0.01$.

At zero pressure the model gives:

| $T$ (K) | $V$ (cm³/mol) | $B_T$ (GPa) | $C_V$ (J/mol/K) | $\gamma$ | $\alpha_V$ (10⁻⁶/K) |
|---|---|---|---|---|---|
| 30 | 125.9 | 9.51 | 65.3 | 1.67 | 91 |
| 100 | 127.1 | 8.87 | 126.4 | 1.26 | 141 |
| 200 | 129.0 | 7.87 | 189.5 | 0.88 | 164 |
| 300 | 131.3 | 6.82 | 227.2 | 0.75 | 190 |
| 340 | 132.3 | 6.38 | 236.5 | 0.72 | 203 |

At 300 K the weighted sum is $\sum_i\gamma_ic_i=170.0$ J/mol/K. Equation (8) gives

$$
\alpha_V=\frac{170.0}{(131.3\times10^{-6})(6.817\times10^9)}
=1.90\times10^{-4}\ \mathrm{K^{-1}} .
\tag{22}
$$

As a test of (8), the equilibrium volume was also found from numerical volume derivatives of (2), and its logarithm was differentiated with respect to temperature. At the five tabulated temperatures the two values of $\alpha_V$ differ by at most $2.1\times10^{-5}$ of the direct value. This confirms the algebra, not the model's description of a real material.

### Reading the numbers

The average $\gamma$ falls from 1.67 to 0.72 between 30 and 340 K, although no assigned $\gamma_i$ changes. Internal modes with small $\gamma_i$ become thermally active and dilute the average. Meanwhile their heat capacity raises $C_V$. The product $\gamma C_V$, which drives the expansion, therefore changes much less than either factor at the upper temperatures.

The shares of the numerator in (8) at 300 K show where effort is needed. Translations supply 47%, librations 29%, soft bends 22% and skeletal modes 2%; the CO stretches are negligible. Yet the skeletal modes hold 103 of the 227 J/mol/K in $C_V$. The external modes alone have an average $\gamma$ of 2.61. Multiplying that by the total $C_V$, with $V$ and $B_T$ held at their 300 K values, gives $663\times10^{-6}$ K⁻¹, which is 3.5 times the correct model result.

For these parameters, the external modes and soft bends need volume-dependent calculations first. At given $V$ and $B_T$, the criterion is the product $\gamma_ic_i$, summed over a group, rather than heat capacity alone. A small $\gamma_i$ shared by many active modes can still matter: raising the skeletal value from 0.03 to 0.10 would add $0.07\times103=7.2$ J/mol/K to the numerator, or 4%, at fixed $V$ and $B_T$. The full change would be larger, because the increased $\gamma_iE_i$ in (5) also expands the crystal and so lowers $B_T$.

Between 100 and 340 K, $\alpha_V$ grows by a factor of 1.44. By (9) this factor is the product of three ratios: 1.08 from $\gamma C_V$, 1.39 from $1/B_T$ and 0.96 from $1/V$. Elastic softening is thus the main cause of the rise in this model. At 300 K, (13) gives 6.61 GPa from the static term and 0.21 GPa from the modes. The fall from 10 GPa comes from the smaller static curvature at the expanded volume; the vibrational term opposes it slightly. That sign comes from the groups with constant $\gamma_i$, for which $d\gamma_i/d\ln V=0$ in (13) by assumption. The translations, whose $\gamma$ grows with volume, contribute about −0.02 GPa, so librations with a volume-dependent $\gamma_i$ could reduce or reverse the term. Evaluating $V$, $B_T$, $\gamma_i$ and $\omega_i$ all at the static minimum gives $133\times10^{-6}$ K⁻¹ at 300 K, 30% below the full result.

The 300 K volume is 5.0% above $V_0$. Not all of this is thermal: the crystal at 5 K is already 0.63% larger than $V_0$, mainly through zero-point energy in (5). On heating from 250 to 340 K, the solid grows by 1.71%. Equation (16) gives $C_P-C_V=9.7$ J/mol/K at 300 K, so using $C_P$ in place of $C_V$ in (9) would raise $\alpha_V$ by 4%.

### Neglected effects and the real crystal

Oscillators can be anharmonic even at fixed volume. To size this effect, one molecule was moved classically in the full potential of twelve fixed neighbours, and the excess free energy over the harmonic value was added to (2). Solving again at 300 K changes $V$ by about −0.1% and $\alpha_V$ by about −5%. Fixed neighbours omit correlated motion, so this is an order-of-magnitude estimate.

In a crystal of lower than cubic symmetry, temperature can also change the cell shape at fixed volume. To size this effect, all three librations are given the same linear response to a shape strain, which cubic symmetry would forbid. Let $s$ be one shape strain, with assumed stiffness $G=3$ GPa and libration shape parameter $g=2$. Take the libration frequencies to vary as $e^{-gv^2s}$. In the classical limit, the added molar free energy is

$$
\Delta F=\frac12GV_0s^2-3RTgv^2s .
\tag{23}
$$

Setting the derivative to zero gives $s=3RTgv^2/(GV_0)$, and substitution yields

$$
\Delta F_{\min}=-\frac{(3RTgv^2)^2}{2GV_0}.
\tag{24}
$$

With the assumed factor $v^2$, this energy falls as $v$ grows and therefore pushes outward. Including it alone changes $V$ by about +0.2% and $\alpha_V$ by about +8% at 300 K. The result rests on that factor and on a constant $G$. Without the factor, $\Delta F_{\min}$ would not depend on volume, and $V$ and $\alpha_V$ would be unchanged. If $G$ instead fell as the crystal expanded, (24) would push outward more strongly. A fall as steep as that of $B_T$ in this model would make the change in $\alpha_V$ several times larger, so the 8% is not an upper limit. The opposite signs of the two estimates give no reason to rely on cancellation. External pressure matters far less: 760 Torr compresses the crystal by 15 parts per million, which 0.08 K of heating offsets.

Real tungsten hexacarbonyl is orthorhombic, so the cubic model omits its anisotropic expansion. The shape estimate does not fix the size of this effect, because $G$, $g$ and their dependence on volume were assumed. The model's room-temperature volume is close to the real one, roughly 130 cm³/mol. Its well depth of 156 kJ/mol is not typical: it is about twice the rough sublimation enthalpy, because a single 12-6 bond was made to carry the chosen stiffness. The potential should not be used for vapour pressure. The bulk modulus and mode parameters are rough choices, and their uncertainty passes into $\alpha_V$: at fixed numerator and volume, a 20% lower $B_T$ raises it by 25%. A softer static lattice also expands further under the same vibrational pressure, which raises $\alpha_V$ more. Equation (9) also ceases to apply across a phase change, or when molecules reorient between wells instead of librating in one. The numerical output below lists the inputs and results.

## Computed values

```
INPUTS (round model values)
static volume 125.0 cm3/mol
static bulk modulus 10.0 GPa
molar mass 352 g/mol
static well depth 156.2 kJ/mol
neighbour distance at v=1: 0.665 nm
librations: 3 modes, 45 1/cm, gamma 2.00
soft bends: 9 modes, 75 1/cm, gamma 0.50
skeletal modes: 18 modes, 450 1/cm, gamma 0.03
CO stretches: 6 modes, 2000 1/cm, gamma 0.01
T(K)  V(cm3/mol)  B_T(GPa)  C_V(J/mol/K)  gamma  alpha(1e-6/K)
30  125.94  9.514  65.32  1.6732  91.21
100  127.05  8.873  126.37  1.2551  140.70
200  129.00  7.871  189.51  0.8785  163.96
300  131.30  6.817  227.20  0.7482  189.93
340  132.33  6.379  236.49  0.7236  202.73
largest formula/direct alpha mismatch 2.1e-05 (relative)
expansion from static volume at 5 K: 0.633 %
DETAILS AT 300 K
expansion from static volume 5.038 %
mesh phonons: 5.9 to 43.4 1/cm
phonon gamma: 2.491 to 3.679
mean phonon gamma (c-weighted) 3.219
translations: C 24.90 J/mol/K, expansion share 47.14 %
librations: C 24.86 J/mol/K, expansion share 29.25 %
soft bends: C 74.07 J/mol/K, expansion share 21.79 %
skeletal modes: C 103.06 J/mol/K, expansion share 1.82 %
CO stretches: C 0.31 J/mol/K, expansion share 0.00 %
sum of gamma_i c_i 169.99 J/mol/K
vibrational pressure 0.4039 GPa
B_T parts: static 6.609, modes 0.207 GPa
C_P 236.89 J/mol/K; C_P-C_V 9.69 J/mol/K
external-mode average gamma 2.610
alpha if that gamma meets total C_V 662.5 1e-6/K
that misuse overestimates by factor 3.49
alpha with all v=1 values 132.9 1e-6/K
mesh error of sum gamma_i c_i -0.004 %
volume growth 250 to 340 K: 1.713 %
NEGLECTED EFFECTS AT 300 K (rough sizes)
cage anharmonicity: V -0.096 %, alpha -4.69 %
shape inputs: stiffness 3.0 GPa, gamma 2.0
shape relaxation: V +0.165 %, alpha +7.74 %
compression by 760 Torr: 14.9 ppm
heating that offsets it: 0.078 K
```
